**Static versus ion-clamped screening of a charged defect in a polarizable rocksalt lattice**

A charge q, at a site where the host exerts no net force on it, in a cubic supercell of side L of a cubic, non-piezoelectric insulator has E(L) = E∞ − α_M q²/(2εL) + O(L⁻³) in Hartree units, where α_M is the simple cubic Madelung constant and ε is ε∞ for clamped or only locally relaxed ions and ε0 when all ions relax. The model is a harmonic rocksalt lattice (edge a, charges ±Z, anion polarizability α, springs A and C) tuned to rough MgO-like values ε∞ = 3 and ε0 = 10, with Ewald dipole sums solved per wave vector. The program asserts the symbolic long-wave minimization, the dipole energy against finite differences of point-charge Ewald energies, the small-k dielectric tensor, the Born-charge and Lyddane–Sachs–Teller relations, lattice stability on two k-grids, and agreement of the Bloch sum with a dense 64-ion matrix. It also asserts that the 1/L slopes extracted from five cell sizes match, within 0.2%, ε∞, ε0, the scaled-cell result for an anisotropic tensor, and B = q′²/ε∞ − (2qq′ − q²)(1/ε∞ − 1/ε0) for charge q′ in the geometry relaxed for q. The fitted constants are 3.000 (clamped, or six anions relaxed), 9.999 (all relaxed) and 8.315 (anisotropic, predicted 8.316). For q = 2 the wrong constant costs 2.25, 1.50 and 1.13 eV in cells of 64, 216 and 512 ions, while the right one leaves residuals below 0.003 hartree relative to the fitted E∞.

## Program and output

```python
# Result under test (Hartree units): a charge q, at a site where the host exerts no net force on it,
# in a cubic supercell of side L of a cubic, non-piezoelectric ionic insulator has
#   E(L) = E_inf - alpha_M q^2/(2 eps L) + O(L^-3),
# eps = eps_inf if ions are clamped (or only a few neighbours relax), eps = eps_0 if all ions relax;
# for charge qp in the geometry relaxed for q, q^2/eps -> qp^2/eps_inf-(2 q qp-q^2)(1/eps_inf-1/eps_0).
# Model: rocksalt, edge a, primitive volume v, charges +-Z, displacements u, anion electronic dipole p
# (polarizability alpha), central springs A (nearest) and C (like-ion second neighbours), K = 2A.
# Site dipoles Z u+ and -Z u- + p interact by T = -grad grad (1/r). q sits on a cation site.
import numpy as np, sympy as sp
from scipy.special import erfc
from scipy.constants import physical_constants as pc
eV = pc['Hartree energy in eV'][0]
pi = np.pi; I3 = np.eye(3)
a, Z, q, C0, eps_inf, eps_0 = 8.0, 1.2, 2.0, 0.02, 3.0, 10.0
v = a**3/4; r0 = a/2
cm = lambda e: (e-1)/(e+2)
alpha = 3*v/(4*pi)*cm(eps_inf)
A0 = 0.5*Z**2/(3*v/(4*pi)*cm(eps_0)-alpha)
def eps_static(A):
    x = 4*pi/(3*v)*(alpha+Z**2/(2*np.asarray(A))); return (1+2*x)/(1-x)
def grid(n):
    g = np.arange(-n, n+1); return np.array(np.meshgrid(g, g, g, indexing='ij')).reshape(3, -1).T
def BC(r, eta):
    g = 2*eta*r/np.sqrt(pi)*np.exp(-(eta*r)**2); c = erfc(eta*r)
    return (c+g)/r**3, (3*c+g*(3+2*(eta*r)**2))/r**5

# symbolic minimization of one longitudinal long-wave mode, bare field energy included
w, p, s1, s2 = sp.symbols('w p s1 s2'); Ks, al, Zs, vs = sp.symbols('K al Z v', positive=True)
U = lambda s: vs*s**2/(8*sp.pi)+Ks*w**2/2+p**2/(2*al)+4*sp.pi/(3*vs)*(Zs*w+p)**2-(Zs*w+p)*s
es = lambda t: (1+8*sp.pi*t/(3*vs))/(1-4*sp.pi*t/(3*vs))
ei, e0 = es(al), es(al+Zs**2/Ks)
sol = sp.solve([sp.diff(U(s1), w), sp.diff(U(s1), p)], [w, p], dict=True)[0]
assert sp.simplify(U(s1).subs(sol)-vs*s1**2/(8*sp.pi*e0)) == 0
for wfix, target in ((0, s2**2/ei), (sol[w], s2**2/ei-(2*s1*s2-s1**2)*(1/ei-1/e0))):
    Uf = U(s2).subs(w, wfix); ps = sp.solve(sp.diff(Uf, p), p)[0]
    assert sp.simplify(Uf.subs(p, ps)-vs*target/(8*sp.pi)) == 0

def self_potential(sides, scale=4.0):   # Ewald self-potential of a unit charge, orthorhombic cell
    sides = np.asarray(sides, float); V = sides.prod(); eta = scale/V**(1/3)
    R = np.linalg.norm(grid(3)*sides, axis=1); R = R[R > 0]
    G2 = ((grid(11)*2*pi/sides)**2).sum(1); G2 = G2[G2 > 0]
    return (erfc(eta*R)/R).sum()+4*pi/V*(np.exp(-G2/(4*eta**2))/G2).sum()-2*eta/np.sqrt(pi)-pi/(eta**2*V)
aM = -self_potential([1, 1, 1])
assert abs(aM+self_potential([1, 1, 1], 2.5)) < 1e-9

def ewald_pair(d, L):   # potential, field, dipole tensor of a unit source repeated in a cube L
    eta = 4/L; V = L**3
    r = d[:, None, :]+grid(2)[None]*L; n = np.linalg.norm(r, axis=2); m = n > 1e-9
    ns = np.where(m, n, 1.0); B, Cc = BC(ns, eta); B = B*m; Cc = Cc*m
    G = grid(8); G = G[(G != 0).any(1)]*2*pi/L; G2 = (G**2).sum(1)
    wt = 4*pi/V*np.exp(-G2/(4*eta**2))/G2; ph = d@G.T; c = np.cos(ph)*wt
    own = (~m).any(1)
    phi = (erfc(eta*ns)/ns*m).sum(1)+c.sum(1)-pi/(eta**2*V)-own*2*eta/np.sqrt(pi)
    fld = np.einsum('nr,nra->na', B, r)+(np.sin(ph)*wt)@G
    T = B.sum(1)[:, None, None]*I3-np.einsum('nr,nra,nrb->nab', Cc, r, r)
    T = T+(c@(G[:, :, None]*G[:, None, :]).reshape(-1, 9)).reshape(-1, 3, 3)
    return phi, fld, T-own[:, None, None]*4*eta**3/(3*np.sqrt(pi))*I3
assert abs(ewald_pair(np.zeros((1, 3)), 1.0)[0][0]+aM) < 1e-9

# dipole form versus finite differences of the point-charge energy of 8 ions
idx = np.array([(i, j, k) for i in range(2) for j in range(2) for k in range(2)])
ch = Z*(1-2*(idx.sum(1) % 2)); pos = idx*r0
diffs = lambda x: (x[:, None]-x[None]).reshape(-1, 3)
Ecoul = lambda x: 0.5*ch@ewald_pair(diffs(x), a)[0].reshape(8, 8)@ch
uu = 0.01*np.random.default_rng(1).normal(size=(8, 3)); mu = ch[:, None]*uu
quad = np.einsum('ia,ijab,jb->', mu, ewald_pair(diffs(pos), a)[2].reshape(8, 8, 3, 3), mu)
assert abs((Ecoul(pos+uu)+Ecoul(pos-uu)-2*Ecoul(pos))/quad-1) < 2e-3   # quartic terms ~ (u/r0)^2

def bloch_sums(k, eta=0.35):   # T(k) 6x6 and field e(k) of a unit charge, order (cation, anion)
    n = grid(4); rr = np.linalg.norm(n, axis=1); n = n[(rr > 0) & (rr < 4.01)]
    h = grid(7); h = h[(h[:, 0] % 2 == h[:, 1] % 2) & (h[:, 1] % 2 == h[:, 2] % 2) & ((h**2).sum(1) < 44)]
    G = h*2*pi/a; GG = (G[:, :, None]*G[:, None, :]).reshape(-1, 9)
    Q2 = (k**2).sum(1)[:, None]+2*k@G.T+(G**2).sum(1)
    wt = 4*pi/v*np.exp(-Q2/(4*eta**2))/Q2; out = []
    for par in (0, 1):
        r = n[n.sum(1) % 2 == par]*r0; B, Cc = BC(np.linalg.norm(r, axis=1), eta)
        t = B[:, None, None]*I3-Cc[:, None, None]*r[:, :, None]*r[:, None, :]; ph = k@r.T
        ws = wt*(1-2*(h[:, 0] % 2)) if par else wt
        w0 = ws.sum(1); w1 = ws@G
        T = (np.cos(ph)@t.reshape(-1, 9)+ws@GG).reshape(-1, 3, 3)+w0[:, None, None]*k[:, :, None]*k[:, None, :]
        T = T+k[:, :, None]*w1[:, None, :]+w1[:, :, None]*k[:, None, :]
        if par == 0: T = T-4*eta**3/(3*np.sqrt(pi))*I3
        out.append((T, np.sin(ph)@(r*B[:, None])+w1+w0[:, None]*k))
    T6 = np.concatenate([np.concatenate([out[0][0], out[1][0]], 2), np.concatenate([out[1][0], out[0][0]], 2)], 1)
    return T6, np.concatenate([out[0][1], out[1][1]], 1)
S = np.zeros((6, 9)); S[:3, :3] = Z*I3; S[3:, 3:6] = -Z*I3; S[3:, 6:] = I3
half = np.array([(1, 1, 0), (1, -1, 0), (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)])
def matrices(k, T6, e6, A, C):
    A = np.asarray(A, float); M = S.T@T6@S
    same = np.diag(2*A)+C*np.einsum('kd,da,db->kab', 1-np.cos(r0*k@half.T), half, half)
    cross = -2*(A*np.cos(r0*k))[:, :, None]*I3
    M[:, :3, :3] += same; M[:, 3:6, 3:6] += same; M[:, :3, 3:6] += cross; M[:, 3:6, :3] += cross
    M[:, 6:, 6:] += I3/alpha
    return M, e6@S
solve = lambda M, f: np.linalg.solve(M, f[..., None])[..., 0]
def schur(M, f):
    X = M[:, :6, 6:]@np.linalg.inv(M[:, 6:, 6:])
    return M[:, :6, :6]-X@M[:, 6:, :6], f[:, :6]-np.einsum('kab,kb->ka', X, f[:, 6:])

# long-wave limit of the lattice sums
Aiso, Aani = [A0]*3, [A0, A0, 2*A0]
kd = np.array([(0, 0, 1.), (1, 1, 0), (1, 2, 3), (1, 0, 0)]); kd /= np.linalg.norm(kd, axis=1)[:, None]
ks = 1e-3*kd; Ts, es6 = bloch_sums(ks)
for A in (Aiso, Aani):
    M, f = matrices(ks, Ts, es6, A, C0)
    er = 1/(1-v*1e-6*(f*solve(M, f)).sum(1)/(4*pi))
    ec = 1/(1-v*1e-6*(f[:, 6:]*solve(M[:, 6:, 6:], f[:, 6:])).sum(1)/(4*pi))
    assert np.allclose(er, kd**2@eps_static(A), rtol=1e-3) and np.allclose(ec, eps_inf, rtol=1e-3)
H = schur(*matrices(ks, Ts, es6, Aiso, C0))[0][0]
opt = lambda i: 0.25*(H[i, i]+H[i+3, i+3]-2*H[i, i+3])
KTO, KLO = opt(0), opt(2); Zb = Z*(eps_inf+2)/3
assert abs((eps_inf+4*pi*Zb**2/(v*KTO))/eps_0-1) < 1e-3
assert abs((KLO-KTO)/(4*pi*Zb**2/(v*eps_inf))-1) < 1e-3 and abs(KLO/KTO/(eps_0/eps_inf)-1) < 1e-3

qps = (0.0, 1.0, 3.0); Ns = [2, 3, 4, 6, 8, 10, 12, 14]; E = {}
for N in Ns:
    g = np.arange(-N, N); n = np.array(np.meshgrid(g, g, np.arange(N), indexing='ij')).reshape(3, -1).T
    k = n[(n != 0).any(1)]*2*pi/(N*a); Nc = 4*N**3; bare = -aM/(2*N*a)
    T6, e6 = bloch_sums(k)
    for name, A, C in (('iso', Aiso, C0), ('stiffC', Aiso, 2*C0), ('ani', Aani, C0)):
        M, f = matrices(k, T6, e6, A, C)
        if N in (4, 6): assert np.linalg.eigvalsh(M).min() > 0
        x = solve(M, f); E[name, N] = q*q*(bare-0.5*(f*x).sum()/Nc)
        if name != 'iso': continue
        Mp, fp = M[:, 6:, 6:], f[:, 6:]
        E['clamp', N] = q*q*(bare-0.5*(fp*solve(Mp, fp)).sum()/Nc)
        He, fe = schur(M, f); y = np.zeros((len(k), 6)); y[:, 3:] = 2*np.sin(r0*k)  # breathing of 6 anions
        E['local', N] = E['clamp', N]-0.5*q*q*((y*fe).sum()/Nc)**2/(np.einsum('ka,kab,kb->', y, He, y)/Nc)
        for qp in qps:
            z = q*x; z[:, 6:] = solve(Mp, qp*fp-np.einsum('kab,kb->ka', M[:, 6:, :6], z[:, :6]))
            E[qp, N] = qp*qp*bare+(0.5*np.einsum('ka,kab,kb->', z, M, z)-qp*(f*z).sum())/Nc

# dense real-space 64-ion cell
idx = np.array([(i, j, k) for i in range(4) for j in range(4) for k in range(4)])
lab = lambda t: ((t % 4)@np.array([16, 4, 1])).astype(int)
_, fl, Tt = ewald_pair(((idx+2) % 4-2)*r0, 2*a)
Td = Tt[lab(idx[:, None]-idx[None])].transpose(0, 2, 1, 3).reshape(192, 192)
an = np.where(idx.sum(1) % 2 == 1)[0]; Sd = np.zeros((192, 288)); Hd = np.zeros((288, 288))
for i in range(64):
    a_ = slice(3*i, 3*i+3); Sd[a_, a_] = Z*(1-2*(idx[i].sum() % 2))*I3
    for dv, kc in [(t, A0) for t in np.eye(3, dtype=int)]+[(t, C0/2) for t in half]:
        j = lab(idx[i]+dv); b_ = slice(3*j, 3*j+3); b = kc*np.outer(dv, dv)
        Hd[a_, a_] += b; Hd[b_, b_] += b; Hd[a_, b_] -= b; Hd[b_, a_] -= b
for m_, i in enumerate(an): Sd[3*i:3*i+3, 192+3*m_:195+3*m_] = I3
Hd[192:, 192:] += np.eye(96)/alpha; Hd += Sd.T@Td@Sd; fd = fl.reshape(-1)@Sd
xd = np.linalg.lstsq(Hd, fd, rcond=1e-9)[0]
assert abs(q*q*(-aM/(4*a)-0.5*fd@xd)-E['iso', 2]) < 1e-7
assert abs(q*q*(-aM/(4*a)-0.5*fd[192:]@np.linalg.solve(Hd[192:, 192:], fd[192:]))-E['clamp', 2]) < 1e-7

Nf = np.array(Ns[3:], float); X = np.array([Nf**-j for j in (0, 1, 3, 5, 7)]).T
def fit(key):   # returns E_inf and B, where the 1/L term is -alpha_M B/(2L)
    c = np.linalg.solve(X, [E[key, N] for N in Ns[3:]]); return c[0], -2*a*c[1]/aM
F = {key: fit(key) for key in ('clamp', 'local', 'iso', 'stiffC', 'ani')+qps}
tol = 2e-3   # neglected L^-9 and higher terms of the fit
ea = eps_static(Aani); eps_ani = -aM*np.sqrt(ea.prod())/self_potential(1/np.sqrt(ea))
pred = {'clamp': eps_inf, 'local': eps_inf, 'iso': eps_0, 'stiffC': eps_0, 'ani': eps_ani}
for key, e in pred.items(): assert abs(q*q/F[key][1]/e-1) < tol
assert abs(F['iso'][0]-F['stiffC'][0]) > 1e-3 and F['clamp'][0]-F['local'][0] > 1e-3
assert abs(q*q/F['ani'][1]/ea.prod()**(1/3)-1) > 0.02
dinv = 1/eps_inf-1/eps_0; Bv = lambda qp: qp*qp/eps_inf-(2*q*qp-q*q)*dinv
for qp in qps: assert abs(F[qp][1]/Bv(qp)-1) < tol
corr = lambda e, N: aM*q*q/(2*e*N*a)
for key, good, bad in (('iso', eps_0, eps_inf), ('clamp', eps_inf, eps_0)):
    assert abs(E[key, 4]+corr(good, 4)-F[key][0]) < 0.3*abs(E[key, 4]+corr(bad, 4)-F[key][0])

print(f"a = {a:.1f} bohr, v = {v:.1f} bohr^3, Z = {Z:.1f} e, q = {q:.1f} e")
print(f"target eps_inf = {eps_inf:.1f}, eps_0 = {eps_0:.1f}, 1/eps_inf-1/eps_0 = {dinv:.5f}")
print(f"alpha = {alpha:.4f} bohr^3, ionic Z^2/K = {Z*Z/(2*A0):.4f} bohr^3")
print(f"A = {A0:.5f}, K = {2*A0:.5f}, C = {C0:.3f} hartree/bohr^2")
print(f"Born charge Z* = {Zb:.4f} e, alpha_M = {aM:.6f}")
print(f"lattice K_TO = {KTO:.5f}, K_LO = {KLO:.5f} hartree/bohr^2, ratio = {KLO/KTO:.4f}")
print(f"64-ion outward shift of nearest anion = {q*xd[3*16]:.4f} bohr")
names = {'clamp': 'clamped', 'local': '6 anions relaxed', 'iso': 'all relaxed',
         'stiffC': 'all relaxed, 2C', 'ani': 'all relaxed, 2A along z'}
for key in pred:
    print(f"{names[key]}: E_inf = {F[key][0]:.5f} hartree, eps fit = {q*q/F[key][1]:.4f}, predicted = {pred[key]:.4f}")
print(f"relaxation energy, infinite crystal = {F['iso'][0]-F['clamp'][0]:.5f} hartree")
print(f"anisotropic eps_0: xx = {ea[0]:.4f}, zz = {ea[2]:.4f}")
print(f"means: arithmetic {ea.mean():.4f}, geometric {ea.prod()**(1/3):.4f}, harmonic {3/(1/ea).sum():.4f}")
for qp in qps: print(f"charge {qp:.0f} in geometry of q: B fit = {F[qp][1]:.4f}, predicted = {Bv(qp):.4f} e^2")
for N in (2, 3, 4):
    c0, ci = corr(eps_0, N), corr(eps_inf, N)
    print(f"--- {8*N**3} ions, L = {N*a:.0f} bohr")
    print(f"E relaxed = {E['iso', N]:.5f}, E clamped = {E['clamp', N]:.5f} hartree")
    print(f"correction eps_0 = {c0:.5f} hartree ({c0*eV:.3f} eV), eps_inf = {ci:.5f} hartree ({ci*eV:.3f} eV)")
    print(f"error of wrong constant = {ci-c0:.5f} hartree ({(ci-c0)*eV:.3f} eV)")
    for key in ('iso', 'clamp'):
        r = E[key, N]-F[key][0]
        print(f"{names[key]} residual: none {r:+.5f}, eps_0 {r+c0:+.5f}, eps_inf {r+ci:+.5f} hartree")
print(f"L at which the error of the wrong constant falls to 0.1 eV = {aM*q*q*dinv/2*eV/0.1:.0f} bohr")
print("ALL CHECKS PASSED")
```

Running it gives:

```
a = 8.0 bohr, v = 128.0 bohr^3, Z = 1.2 e, q = 2.0 e
target eps_inf = 3.0, eps_0 = 10.0, 1/eps_inf-1/eps_0 = 0.23333
alpha = 12.2231 bohr^3, ionic Z^2/K = 10.6952 bohr^3
A = 0.06732, K = 0.13464, C = 0.020 hartree/bohr^2
Born charge Z* = 2.0000 e, alpha_M = 2.837297
lattice K_TO = 0.05610, K_LO = 0.18700 hartree/bohr^2, ratio = 3.3333
64-ion outward shift of nearest anion = -0.3512 bohr
clamped: E_inf = -0.59866 hartree, eps fit = 3.0000, predicted = 3.0000
6 anions relaxed: E_inf = -0.70505 hartree, eps fit = 3.0000, predicted = 3.0000
all relaxed: E_inf = -0.79515 hartree, eps fit = 9.9991, predicted = 10.0000
all relaxed, 2C: E_inf = -0.76093 hartree, eps fit = 9.9998, predicted = 10.0000
all relaxed, 2A along z: E_inf = -0.77452 hartree, eps fit = 8.3154, predicted = 8.3158
relaxation energy, infinite crystal = -0.19649 hartree
anisotropic eps_0: xx = 10.0000, zz = 5.0588
means: arithmetic 8.3529, geometric 7.9680, harmonic 7.5439
charge 0 in geometry of q: B fit = 0.9333, predicted = 0.9333 e^2
charge 1 in geometry of q: B fit = 0.3333, predicted = 0.3333 e^2
charge 3 in geometry of q: B fit = 1.1334, predicted = 1.1333 e^2
--- 64 ions, L = 16 bohr
E relaxed = -0.82777, E clamped = -0.71821 hartree
correction eps_0 = 0.03547 hartree (0.965 eV), eps_inf = 0.11822 hartree (3.217 eV)
error of wrong constant = 0.08275 hartree (2.252 eV)
all relaxed residual: none -0.03262, eps_0 +0.00285, eps_inf +0.08561 hartree
clamped residual: none -0.11955, eps_0 -0.08408, eps_inf -0.00133 hartree
--- 216 ions, L = 24 bohr
E relaxed = -0.81882, E clamped = -0.67849 hartree
correction eps_0 = 0.02364 hartree (0.643 eV), eps_inf = 0.07881 hartree (2.145 eV)
error of wrong constant = 0.05517 hartree (1.501 eV)
all relaxed residual: none -0.02367, eps_0 -0.00002, eps_inf +0.05515 hartree
clamped residual: none -0.07983, eps_0 -0.05618, eps_inf -0.00101 hartree
--- 512 ions, L = 32 bohr
E relaxed = -0.81314, E clamped = -0.65828 hartree
correction eps_0 = 0.01773 hartree (0.483 eV), eps_inf = 0.05911 hartree (1.608 eV)
error of wrong constant = 0.04138 hartree (1.126 eV)
all relaxed residual: none -0.01799, eps_0 -0.00025, eps_inf +0.04112 hartree
clamped residual: none -0.05962, eps_0 -0.04189, eps_inf -0.00051 hartree
L at which the error of the wrong constant falls to 0.1 eV = 360 bohr
ALL CHECKS PASSED
```
